# Entropic driving force of gas release in surface ligand exchange

**Question.** A ligand exchange on a surface at 500 K sets free one small gas molecule. How large is the entropic driving force, how does it scale with pressure, temperature and binding, and is it comparable with the reaction energies?

**Answer.** The first thing to settle is how many gas molecules the process creates. Take the fluorination of a hydroxylated site, a step that can serve in thermal etching:

$$
\text{site–OH}+\mathrm{HF(g)}\;\rightarrow\;\text{site–F}\cdots\mathrm{OH_2}\;\rightarrow\;\text{site–F}+\mathrm{H_2O(g)} .
$$

The first arrow removes a gas molecule, and the second creates one. The complete exchange leaves their number unchanged. A large entropy gain therefore belongs to the second arrow, the release, and I treat that step first.

### The gas molecule

Let the gas be ideal, with rigid rotors, and neglect excitation of internal vibrations. A mode at 1600 cm⁻¹, near the bend of water, contributes about 0.002 eV to $TS$ at 500 K, so the neglect is harmless for water. For $N$ molecules of mass $m$ in a volume $V$,

$$
Z=\frac{1}{N!}\left(\frac{Vq_{\rm rot}}{\Lambda^3}\right)^N,\qquad
\Lambda=\frac{h}{\sqrt{2\pi mkT}} .
$$

The chemical potential is $\mu=\partial(-kT\ln Z)/\partial N$. For large $N$, $\partial\ln N!/\partial N\approx\ln N$, and the ideal-gas law gives $V/N=kT/p$, with $p$ the partial pressure. Hence

$$
\mu=-kT\left[\ln\frac{Vq_{\rm rot}}{\Lambda^3}-\ln N\right]=-kT\,L,\qquad
L=\ln\frac{kT\,q_{\rm rot}}{p\Lambda^3}.
$$

Energy is counted from the molecule at rest. For a nonlinear molecule with rotational temperatures $\Theta_A,\Theta_B,\Theta_C$ and symmetry number $\sigma$, the classical rotational partition function is

$$
q_{\rm rot}=\frac{\sqrt{\pi}}{\sigma}\sqrt{\frac{T^3}{\Theta_A\Theta_B\Theta_C}} .
$$

The entropy per molecule is $S_{\rm gas}=-(\partial\mu/\partial T)_p$. Inside the logarithm, $kT$ supplies one power of $T$, $\Lambda^{-3}$ supplies $3/2$ and $q_{\rm rot}$ another $3/2$. Thus $T\,\partial L/\partial T=4$, and

$$
TS_{\rm gas}=kT(L+4).
$$

For a linear molecule $q_{\rm rot}=T/(\sigma\Theta)$ has one power of $T$, and 4 is replaced by $7/2$.

For water the Hartree–Fock structure used below gives rotational temperatures of 41.03, 21.45 and 14.08 K. The spectroscopic values, about 40.1, 20.9 and 13.4 K, would raise $TS$ by only 0.002 eV. With $\sigma=2$,

$$
q_{\rm rot}=\frac12\sqrt{\frac{\pi\,(500)^3}{41.03\times21.45\times14.08}}=89.0 .
$$

At 500 K, $kT=0.04309$ eV, or $6.90\times10^{-21}$ J. At 1 bar the volume per molecule is $kT/p=6.90\times10^{-26}\ \mathrm{m^3}$. With $\Lambda=18.39$ pm,

$$
L=\ln\frac{(6.90\times10^{-26})(89.0)}{(18.39\times10^{-12})^3}=20.7,
\qquad TS_{\rm gas}=0.04309\,(20.7+4)=1.06\ \mathrm{eV}.
$$

This gives an estimate of about 1 eV for the gas entropy term: $kT$ is small, but it multiplies a number near 25. The corresponding values for HF, HCl and CH₄ are 0.98, 1.05 and 1.05 eV. For CH₄ the neglected vibrations matter slightly: its five bending modes, between about 1300 and 1500 cm⁻¹, would together add about 0.02 eV. The four values lie close together because mass and moments of inertia enter through logarithms. Doubling the mass alone adds $\tfrac32kT\ln2=0.045$ eV.

The classical formulas were tested against explicit sums over the levels of a particle in a box and of a quantum rotor, for H₂O and HF. The entropy terms agree within the tested tolerance of 0.002 eV.

### The entropy left in the bound state

The molecule had entropy before it left. Suppose that it sits on an immobile site, and that its three translations and three rotations have become harmonic vibrations. Its internal vibrations, and those of the site, are taken as unchanged by release. For one frustrated mode of frequency $\nu$, put $x=h\nu/kT$. Summing its levels gives

$$
z=\sum_{n=0}^{\infty}e^{-(n+1/2)x}
=\frac{e^{-x/2}}{1-e^{-x}}
=\frac{1}{2\sinh(x/2)} .
$$

The free energy of the six modes is therefore

$$
F_b=kT\sum_{i=1}^{6}\ln\!\left[2\sinh(x_i/2)\right].
$$

For the entropy, write one term as $kT[x/2+\ln(1-e^{-x})]$. The product $Tx$ does not depend on $T$, so the first part drops out of the derivative. With $dx/dT=-x/T$, the second part gives

$$
S_b=k\sum_{i=1}^{6}\left[\frac{x_i}{e^{x_i}-1}-\ln(1-e^{-x_i})\right].
$$

I choose a common round wavenumber of 300 cm⁻¹, for which $x=0.863$. The bracket is $0.630+0.548=1.178$, and

$$
TS_b=6\times0.04309\times1.178=0.304\ \mathrm{eV}.
$$

The entropic driving force for release at 1 bar is thus

$$
T\Delta S=T(S_{\rm gas}-S_b)=1.065-0.304=0.76\ \mathrm{eV},
$$

about three quarters of an electronvolt.

### From entropy to the free energy of release

Let $\Delta E$ be the electronic energy needed for release, positive when release is uphill. The molecule's free energy changes from $-\Delta E+F_b$ on the site to $\mu$ in the gas:

$$
\Delta G=\Delta E-W,\qquad
W=F_b-\mu=kT\left\{L+\sum_{i=1}^{6}\ln[2\sinh(x_i/2)]\right\}.
$$

This $W$ is the full thermal drive, which differs from $T\Delta S$. To see the difference, use $\mu=4kT-TS_{\rm gas}$, which follows from the two gas formulas, and $F_b=U_b-TS_b$, where $U_b$ is the vibrational energy including zero-point motion. Then

$$
W=T\Delta S+(U_b-4kT).
$$

If the modes are classical, $U_b=6kT$ and the extra term is $2kT=0.086$ eV. With the 300 cm⁻¹ modes it is 0.102 eV, so $W=0.86$ eV at 1 bar.

The meaning of $\Delta G=0$ follows from the occupation of independent sites. An empty site has weight 1, and an occupied one has weight $\exp[(\mu+\Delta E-F_b)/kT]$. For an occupied fraction $\theta$,

$$
\frac{\theta}{1-\theta}=e^{(\Delta E-W)/kT}=e^{\Delta G/kT}.
$$

Hence $\Delta G=0$ means that half the sites are occupied. This law was tested against a direct canonical sum over all divisions of a finite set of identical molecules between sites and a closed volume. At an occupation of 0.0446, both give $\Delta G=-0.13204$ eV.

### How the drive scales

**Pressure.** At fixed temperature, $p$ enters through $-\ln p$ in $L$. Therefore

$$
W(p)=W(p_0)+kT\ln(p_0/p),
$$

and $T\Delta S$ shifts by the same amount. Each decade of lower pressure adds 0.099 eV at 500 K:

| H₂O pressure | $TS_{\rm gas}$ (eV) | $T\Delta S$ (eV) | $W$ (eV) |
|---|---:|---:|---:|
| 1 bar | 1.06 | 0.76 | 0.86 |
| 1 mbar | 1.36 | 1.06 | 1.16 |
| 1 Pa | 1.56 | 1.26 | 1.36 |

The pressure that counts is the partial pressure of the released product, not the total pressure of a carrier gas.

**Binding stiffness.** When $x\ll1$, $2\sinh(x/2)\approx x$. Doubling all six frequencies then adds $6kT\ln2=0.18$ eV to $W$: a tightly held molecule has less entropy in the bound state, so less is subtracted from that of the gas. At 1 mbar, modes at 100 cm⁻¹ give $T\Delta S=0.78$ eV, and modes at 600 cm⁻¹ give 1.22 eV. The unknown softness of the bound state thus matters as much as several decades of pressure.

In the opposite limit, $x\gg1$, each logarithm tends to $x/2$, so

$$
W\rightarrow kT\,L+\sum_{i=1}^{6}\frac{h\nu_i}{2}.
$$

The bound entropy has frozen out, and the zero-point energy of the lost modes still helps release.

**Temperature.** Since $W=F_b-\mu$, differentiation at fixed pressure and frequencies gives

$$
\left(\frac{\partial W}{\partial T}\right)_p=-S_b+S_{\rm gas}=\Delta S .
$$

At 1 mbar this is $1.06\ \mathrm{eV}/500\ \mathrm{K}=2.1$ meV/K. Near 500 K, heating by 50 K raises the drive by about 0.1 eV, much the same as one decade of pressure.

### Comparison with reaction energies

A small molecular model supplies an energy scale: the site is represented by H₂AlOH before the exchange and by H₂AlF after it. The aluminium is three-coordinate, so water binds to it through an Al–O bond. The capture and release energies belong to such an open site and not to a fully coordinated surface atom. Structures were relaxed with density-fitted Hartree–Fock in the def2-SVP basis. The energies below are frozen-core MP2 values in def2-TZVP, each rounded separately. The bound water lies at an Al–O distance of 2.02 Å.

| Step | $\Delta E$ (eV) |
|---|---:|
| HF capture, forming bound water | −1.52 |
| H₂O release | +1.02 |
| Complete exchange | −0.49 |

In this model the entropy of release is indeed comparable with the energies. At 1 mbar the release costs 1.02 eV electronically, while $T\Delta S$ is 1.06 eV. Using the full drive,

$$
\Delta G=1.02-1.16=-0.14\ \mathrm{eV}.
$$

At 1 bar it is $1.02-0.86=+0.16$ eV, so the sign depends on the product pressure. Setting $\Delta G=0$ gives a half-occupation pressure

$$
p_{1/2}=(1\ \mathrm{mbar})\,e^{0.137/0.04309}\approx24\ \mathrm{mbar}.
$$

The occupation law then becomes $\theta/(1-\theta)=p/p_{1/2}$. At 1 mbar about 4% of the sites would hold water at equilibrium; at 1 bar about 98% would. Purging the product shifts this balance towards bare sites.

These percentages illustrate the model and do not predict the state of a real film. They rest on the assumed 300 cm⁻¹ for all six bound modes, which were not calculated for this molecule. With modes at 100 cm⁻¹, $W$ at 1 mbar is only 0.87 eV, and $\Delta G$ becomes $+0.15$ eV: the sign itself changes. Hartree–Fock gives a release energy of 0.93 eV, 0.09 eV below MP2, and that difference alone changes $p_{1/2}$ by nearly a factor of ten. Basis-set superposition, which is not corrected here, makes the bound water look too stable and so raises the computed release energy. An error of 0.1 eV from this source would mean that the true $p_{1/2}$ of the model is ten times higher. The model also leaves out the extended surface, neighbouring ligands, changes in internal zero-point energy and correlation beyond MP2. Together these omissions leave the positive sign of $\Delta G$ at 1 bar uncertain. The curvature at the relaxed structures was not examined.

### Why the complete exchange behaves differently

For the complete exchange, the gas entropy gained with H₂O must be set against that lost with HF. At equal partial pressures the gas contribution is

$$
T(S_{\rm H_2O}-S_{\rm HF})=1.065-0.976=0.089\ \mathrm{eV}.
$$

The pressure terms cancel, and what remains is less than a tenth of either molecule's $TS$ at 1 bar. If the pressures differ, the contribution gains $kT\ln(p_{\rm HF}/p_{\rm H_2O})$. A thousandfold excess of HF therefore adds 0.30 eV. Changes in the vibrations of the site, as OH is replaced by F, would have to be added separately.

With those changes left out, the complete exchange in this model is driven mainly by its energy of −0.49 eV, helped by a modest gas term. In the free energy that term is $\mu_{\rm HF}-\mu_{\rm H_2O}=0.089-\tfrac12kT=0.067$ eV at equal pressures, because $\mu=4kT-TS$ for H₂O and $\tfrac72kT-TS$ for HF. Adding 1 eV of entropy to it would count the release of H₂O and forget the capture of HF. The estimate of order 1 eV applies when the gas count rises by one: when a bound product leaves, or when two surface groups combine and expel a molecule. In the second case the six modes used here must be replaced by the actual change in surface vibrations.

All of this concerns equilibrium. A negative $\Delta G$ says that release is favoured at the stated pressure and half occupation, but not how fast it occurs. The treatment of the bound state also fails if the molecule wanders between sites, rotates almost freely or interacts strongly with its neighbours. Its entropy must then be calculated from those motions before it is subtracted from that of the gas. The remaining digits are in the numerical output below.

## Table of computed values

```
Temperature: 500 K
kT: 0.04309 eV
TS change per pressure decade: 0.0992 eV
H2O mass: 18.015 u
H2O rotational temperatures: 41.03, 21.45, 14.08 K
H2O thermal wavelength: 18.39 pm
H2O rotational partition function: 89.00
H2O gas TS at 1 bar: 1.0647 eV
HF gas TS at 1 bar: 0.9760 eV
HCl gas TS at 1 bar: 1.0455 eV
CH4 gas TS at 1 bar: 1.0521 eV
H2O TS from level sums, 1 bar: 1.0647 eV
HF TS from level sums, 1 bar: 0.9760 eV
TS of one internal mode at 1600 cm^-1: 0.0024 eV
Chosen bound-mode wavenumber: 300 cm^-1
TS of six bound modes: 0.3044 eV
H2O at 1 bar: gas TS 1.0647 eV
  release T*DeltaS 0.7603 eV
  thermal drive W 0.8623 eV
H2O at 1 mbar: gas TS 1.3623 eV
  release T*DeltaS 1.0579 eV
  thermal drive W 1.1599 eV
H2O at 1 Pa: gas TS 1.5607 eV
  release T*DeltaS 1.2563 eV
  thermal drive W 1.3584 eV
Bound modes 100 cm^-1, 1 mbar: T*DeltaS 0.7809 eV, W 0.8688 eV
Bound modes 600 cm^-1, 1 mbar: T*DeltaS 1.2151 eV, W 1.3625 eV
Complete exchange, gas T*DeltaS: 0.0887 eV
Canonical test occupation: 0.0446
Canonical test pressure: 191.08 Pa
Canonical test, sum and law: -0.13204, -0.13204 eV
Largest residual gradient: 0.00139 hartree/bohr
Adduct Al-O and Al-F distances: 2.020, 1.679 angstrom
HF capture energy, RHF and MP2: -1.480, -1.516 eV
H2O release energy, RHF and MP2: 0.929, 1.023 eV
Complete exchange energy, RHF and MP2: -0.551, -0.493 eV
Release DeltaG at 1 bar, MP2: 0.161 eV
Release DeltaG at 1 mbar, MP2: -0.137 eV
Release DeltaG at 1 Pa, MP2: -0.335 eV
Pressure for zero release DeltaG, MP2: 2.40e+03 Pa
```
